# Mobility Extraction in a Back-Gated Channel with a Floating Top Gate: a program that tests the result

```python
# Result under test: an isolated top gate raises the back-gate capacitance of a
# transistor channel from C_cb to C_eff = C_cb + C_ct*C_tb/(C_ct + C_tb).
# For C_ct = C_tb = 50 C_cb, mobility extracted with C_cb is 26 times too large.
# c = channel, b = back gate, t = top gate; capacitances are per channel area
# unless called total. Potentials have reversed sign, so that a hole channel
# turns on at positive drive. SI units are used internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
nm, um = 1e-9, 1e-6

# Rough typical device inputs
length, width, pad_side = 20*um, 10*um, 100*um
t_back, t_top = 300*nm, 30*nm
k_back, k_top = 3.9, 19.5
mu_true = 200e-4
overdrive, drain_bias, temperature = 3.0, 0.05, 300.0
area = length*width
c_cb = eps0*k_back/t_back
c_ct = eps0*k_top/t_top
c_tb = c_cb*pad_side**2/area


def factor_formula(top, pad, stray=0.0):
    """C_eff/C_cb, with all arguments in units of C_cb."""
    return 1 + top*pad/(top + pad + stray)


ratio_top, ratio_pad = c_ct/c_cb, c_tb/c_cb
factor = factor_formula(ratio_top, ratio_pad)
assert abs(ratio_top - 50) < 1e-9 and abs(ratio_pad - 50) < 1e-9
assert abs(factor - 26) < 1e-9
c_eff = factor*c_cb

# Field solution on a grid: the floating gate is a neutral polarizable body.
nx, ny = 60, 24
node = np.arange(nx*ny).reshape(ny, nx)
back_nodes = node[0]
channel_nodes = node[8, 15:31]
top_nodes = node[10, 12:51]


def field_matrix(polarizable_top):
    first, second, weight = [], [], []
    top_set = set(top_nodes)
    for row in range(ny):
        permittivity = k_back if row < 8 else k_top
        for col in range(nx):
            here = node[row, col]
            if col + 1 < nx:
                right = node[row, col + 1]
                inside = here in top_set and right in top_set
                first.append(here)
                second.append(right)
                weight.append(1e8 if polarizable_top and inside else permittivity)
            if row + 1 < ny:
                first.append(here)
                second.append(node[row + 1, col])
                weight.append(permittivity)
    i, j, w = np.array(first), np.array(second), np.array(weight)
    rows = np.concatenate([i, j, i, j])
    cols = np.concatenate([i, j, j, i])
    return coo_matrix((np.concatenate([w, w, -w, -w]), (rows, cols))).tocsr()


def conductor_charges(matrix, fixed):
    potential = np.zeros(nx*ny)
    held = np.zeros(nx*ny, dtype=bool)
    for nodes, value in fixed:
        potential[nodes] = value
        held[nodes] = True
    free = ~held
    rhs = -(matrix[free][:, held] @ potential[held])
    potential[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return matrix @ potential


plain = field_matrix(False)
charge = conductor_charges(
    plain, [(back_nodes, 1), (channel_nodes, 0), (top_nodes, 0)])
field_cb = -charge[channel_nodes].sum()
charge = conductor_charges(
    plain, [(back_nodes, 0), (channel_nodes, 0), (top_nodes, 1)])
field_ct, field_tb = -charge[channel_nodes].sum(), -charge[back_nodes].sum()
charge = conductor_charges(
    field_matrix(True), [(back_nodes, 1), (channel_nodes, 0)])
field_direct = -charge[channel_nodes].sum()
field_reduced = field_cb + field_ct*field_tb/(field_ct + field_tb)
assert abs(field_direct/field_reduced - 1) < 1e-4
assert field_direct > 1.05*field_cb

# Segmented transistor with self-consistent potential along the channel
segments = 400
q_reference = c_eff*overdrive


def drain_current(drive, bias, top, pad, stray=0.0, stored=0.0, power=0.0):
    drop = np.full(segments, bias/segments)
    for _ in range(50):
        middle = np.cumsum(drop) - drop/2
        v_top = (pad*drive + np.mean(top*middle) + stored)
        v_top /= pad + np.mean(top) + stray
        q = c_cb*(drive - middle) + top*(v_top - middle)
        sheet = mu_true*q*(q/q_reference)**power
        drop = bias*(1/sheet)/np.sum(1/sheet)
    return width/length*bias/np.mean(1/sheet)


def transconductance(top=None, pad=c_tb, bias=drain_bias, **options):
    profile = np.full(segments, c_ct) if top is None else top
    step = 0.01
    high = drain_current(overdrive + step, bias, profile, pad, **options)
    low = drain_current(overdrive - step, bias, profile, pad, **options)
    return (high - low)/(2*step)


def simulated_factor(bias=drain_bias, **options):
    slope = transconductance(bias=bias, **options)
    return slope*length/(width*c_cb*bias*mu_true)


gm = transconductance()
mu_naive = gm*length/(width*c_cb*drain_bias)
mu_correct = gm*length/(width*c_eff*drain_bias)
assert abs(mu_naive/mu_true - factor) < 0.01
assert abs(simulated_factor(stored=0.2*c_ct) - factor) < 0.01
power = 0.3
variable_factor = simulated_factor(bias=1e-3, power=power)/(1 + power)
assert abs(variable_factor - factor) < 0.03
grounded = simulated_factor(stray=1e8*c_cb)
tied = simulated_factor(pad=1e8*c_cb)
assert abs(grounded - 1) < 1e-3 and abs(tied - (1 + ratio_top)) < 0.01
shared_fifty = simulated_factor(top=np.full(segments, 25*c_cb), pad=25*c_cb)
assert abs(shared_fifty - factor_formula(25, 25)) < 0.01

# Stray capacitance and incomplete coverage
stray_small, stray_probe = 0.1e-12, 30e-12
stray_factors = []
for stray_total in (stray_small, stray_probe):
    simulated = simulated_factor(stray=stray_total/area)
    expected = factor_formula(ratio_top, ratio_pad, stray_total/area/c_cb)
    assert abs(simulated/expected - 1) < 1e-3
    stray_factors.append(simulated)
covered = 0.9
profile = np.where(np.arange(segments) < covered*segments, c_ct, 0.0)
partial_factor = simulated_factor(top=profile)
local_factor = 1 + ratio_top*ratio_pad/(covered*ratio_top + ratio_pad)
partial_formula = 1/(covered/local_factor + 1 - covered)
assert abs(partial_factor/partial_formula - 1) < 2e-3

# Leakage from top gate to channel during a linear voltage ramp
sweep_time, leak_resistance = 10.0, 1e13
node_capacitance = (c_ct + c_tb)*area
ramp_rate = overdrive/sweep_time


def top_rate(time, voltage):
    current = c_tb*area*ramp_rate - voltage/leak_resistance
    return current/node_capacitance


ramp = solve_ivp(top_rate, (0, sweep_time), [0.0], rtol=1e-9, atol=1e-11)
leak_factor = 1 + ratio_top*top_rate(sweep_time, ramp.y[0, -1])/ramp_rate
decay = np.exp(-sweep_time/(leak_resistance*node_capacitance))
assert abs(leak_factor - (1 + (factor - 1)*decay)) < 1e-4
needed_exponent = -np.log((0.99*factor - 1)/(factor - 1))
needed_resistance = sweep_time/(node_capacitance*needed_exponent)

# Oxide fields and tunnelling at the Fermi level; barrier and mass are rough
# inputs. Thermally assisted tunnelling, left out here, is many orders of
# magnitude larger at 300 K, though still negligible at this overdrive.
v_top = overdrive*c_tb/(c_ct + c_tb)
field_top = v_top/t_top
field_back = overdrive/t_back
strength_top, strength_back = 4e8, 1e9
assert field_top < strength_top and field_back < strength_back
barrier, tunnel_mass = 2.0, 0.15
kappa_unit = np.sqrt(2*tunnel_mass*const.m_e*e)/hbar
action = quad(lambda x: 2*kappa_unit*np.sqrt(barrier - field_top*x), 0, t_top)[0]
action_formula = 4*kappa_unit*(barrier**1.5 - (barrier - v_top)**1.5)/(3*field_top)
assert abs(action/action_formula - 1) < 1e-8
attempt_current = e**3*field_top**2/(8*np.pi*const.h*barrier*e)
log_loss = np.log10(attempt_current*sweep_time/(c_ct*v_top)) - action/np.log(10)
assert log_loss < -10

# Hole statistics and quantum capacitance with anisotropic masses
mass_light, mass_heavy = 0.15, 0.90
mass_dos = np.sqrt(mass_light*mass_heavy)
dos = mass_dos*const.m_e/(np.pi*hbar**2)
kT = const.k*temperature
density = c_eff*overdrive/e
density_naive = c_cb*overdrive/e
fermi = kT*np.log(np.expm1(density/(dos*kT)))
c_quantum = e**2*dos/(1 + np.exp(-fermi/kT))


def density_at(voltage):
    def balance(level):
        holes = dos*kT*np.logaddexp(0, level*e/kT)
        return e*holes/c_eff + level - voltage
    level = brentq(balance, -1, voltage + 1, xtol=1e-14)
    return dos*kT*np.logaddexp(0, level*e/kT)


gate_voltage = overdrive + fermi/e
delta = 1e-3
slope = e*(density_at(gate_voltage + delta) - density_at(gate_voltage - delta))
slope /= 2*delta
assert abs(slope*(1/c_eff + 1/c_quantum) - 1) < 1e-5
quantum_factor = slope/c_cb

# Finite depth of the hole layer below the upper channel surface
hole_depth, k_channel = 2*nm, 8.0
c_ct_depth = 1/(1/c_ct + hole_depth/(eps0*k_channel))
depth_factor = simulated_factor(top=np.full(segments, c_ct_depth))
assert abs(depth_factor - factor_formula(c_ct_depth/c_cb, ratio_pad)) < 0.01

# Fringing estimate: one oxide thickness added at each long channel edge.
# Screening by the top gate is ignored; it makes the real addition smaller.
# The factor is relative to the parallel-plate C_cb.
fringe = 2*t_back/width
fringe_factor = factor + fringe

# Contact resistance, rough width-normalized value for each contact
contact_per_width = 5e3*um
contact_total = 2*contact_per_width/width


def channel_resistance(voltage):
    return length/(width*mu_true*c_eff*voltage)


r_channel = channel_resistance(overdrive)
slope_contact = (1/(channel_resistance(overdrive + delta) + contact_total)
                 - 1/(channel_resistance(overdrive - delta) + contact_total))
slope_ideal = (1/channel_resistance(overdrive + delta)
               - 1/channel_resistance(overdrive - delta))
contact_reduction = slope_contact/slope_ideal
assert abs(contact_reduction - (r_channel/(r_channel + contact_total))**2) < 1e-5

# Directional mobility of a long strip, for one common relaxation time
angle = np.deg2rad(10)
rotation = np.array([[np.cos(angle), np.sin(angle)],
                     [-np.sin(angle), np.cos(angle)]])
conductivity = rotation @ np.diag([1/mass_light, 1/mass_heavy]) @ rotation.T
strip_mobility = 1/np.linalg.inv(conductivity)[0, 0]
anisotropy_reduction = strip_mobility*mass_light
expected = 1/(1 + (mass_heavy/mass_light - 1)*np.sin(angle)**2)
assert abs(anisotropy_reduction - expected) < 1e-12

print(f"Channel length, width: {length/um:.0f}, {width/um:.0f} um")
print(f"Pad side: {pad_side/um:.0f} um")
print(f"Back, top oxide thickness: {t_back/nm:.0f}, {t_top/nm:.0f} nm")
print(f"Back, top relative permittivity: {k_back:.1f}, {k_top:.1f}")
print(f"Overdrive: {overdrive:.1f} V; drain bias: {drain_bias*1e3:.0f} mV")
print(f"Temperature: {temperature:.0f} K")
print(f"Direct capacitance C_cb: {c_cb*1e5:.2f} nF/cm2")
print(f"Top-channel capacitance C_ct: {c_ct*1e5:.1f} nF/cm2")
print(f"Pad capacitance C_tb per channel area: {c_tb*1e5:.1f} nF/cm2")
print(f"C_ct/C_cb, C_tb/C_cb: {ratio_top:.1f}, {ratio_pad:.1f}")
print(f"Effective capacitance C_eff: {c_eff*1e5:.1f} nF/cm2")
print(f"C_eff/C_cb: {factor:.2f}")
print(f"Total C_cb: {c_cb*area*1e15:.1f} fF")
print(f"Total C_ct + C_tb: {node_capacitance*1e12:.2f} pF")
print(f"Field test C_cb, C_ct, C_tb: {field_cb:.3f}, {field_ct:.3f}, "
      f"{field_tb:.3f} eps0 per depth")
print(f"Field test C_eff direct, reduced: {field_direct:.4f}, "
      f"{field_reduced:.4f} eps0 per depth")
print(f"Assumed true mobility: {mu_true*1e4:.0f} cm2/Vs")
print(f"Simulated transconductance: {gm*1e6:.3f} uA/V")
print(f"Correctly extracted mobility: {mu_correct*1e4:.1f} cm2/Vs")
print(f"Naively extracted mobility: {mu_naive*1e4:.0f} cm2/Vs")
print(f"Simulated overestimate: {mu_naive/mu_true:.3f}")
print(f"Overestimate with density-dependent mobility: {variable_factor:.2f}")
print(f"Factor, top gate grounded, metal-plate channel: {grounded:.2f}")
print(f"Factor, top gate tied to back gate: {tied:.2f}")
print(f"Factor, fifty shared equally: {shared_fifty:.2f}")
print(f"Hole density, correct: {density/1e16:.2f}e12 cm^-2")
print(f"Hole density, naive: {density_naive/1e16:.3f}e12 cm^-2")
print(f"Top-gate potential magnitude: {v_top:.2f} V")
print(f"Top-oxide field: {field_top/1e8:.2f} MV/cm "
      f"(rough strength {strength_top/1e8:.0f})")
print(f"Back-oxide field: {field_back/1e8:.2f} MV/cm "
      f"(rough strength {strength_back/1e8:.0f})")
print(f"Tunnel barrier, mass: {barrier:.1f} eV, {tunnel_mass:.2f} m_e")
print(f"log10 fraction of gate charge tunnelled in sweep, Fermi level only: {log_loss:.0f}")
print(f"Sweep time: {sweep_time:.0f} s")
print(f"Final factor with {leak_resistance:.0e} ohm leakage: {leak_factor:.1f}")
print(f"Leakage resistance for 1% factor loss: {needed_resistance:.1e} ohm")
print(f"Factor with {stray_small*1e12:.1f} pF stray: {stray_factors[0]:.2f}")
print(f"Factor with {stray_probe*1e12:.0f} pF probe, metal-plate channel: {stray_factors[1]:.2f}")
print(f"Factor at {covered*100:.0f}% channel coverage, equal thresholds, no fringing: {partial_factor:.2f}")
print(f"Fringing estimate without top-gate screening: {fringe*100:.0f}% of C_cb; factor {fringe_factor:.2f}")
print(f"Hole masses: {mass_light:.2f}, {mass_heavy:.2f} m_e; "
      f"density-of-states mass {mass_dos:.3f} m_e")
print(f"Fermi level into band: {fermi/e*1e3:.1f} meV = {fermi/kT:.2f} kT")
print(f"Quantum capacitance: {c_quantum*100:.1f} uF/cm2")
print(f"Factor with quantum capacitance: {quantum_factor:.2f}")
print(f"Hole depth, channel permittivity: {hole_depth/nm:.0f} nm, {k_channel:.0f}")
print(f"Factor with hole-layer depth: {depth_factor:.2f}")
print(f"Channel resistance: {r_channel/1e3:.2f} kohm")
print(f"Both contacts: {contact_total/1e3:.2f} kohm")
print(f"Transconductance multiplier from contacts: {contact_reduction:.3f}")
print(f"Mobility ratio light/heavy axis: {mass_heavy/mass_light:.1f}")
print(f"Long-strip mobility multiplier at {np.rad2deg(angle):.0f} deg from light axis: "
      f"{anisotropy_reduction:.3f}")
print("verified")
```

Printed output:

```
Channel length, width: 20, 10 um
Pad side: 100 um
Back, top oxide thickness: 300, 30 nm
Back, top relative permittivity: 3.9, 19.5
Overdrive: 3.0 V; drain bias: 50 mV
Temperature: 300 K
Direct capacitance C_cb: 11.51 nF/cm2
Top-channel capacitance C_ct: 575.5 nF/cm2
Pad capacitance C_tb per channel area: 575.5 nF/cm2
C_ct/C_cb, C_tb/C_cb: 50.0, 50.0
Effective capacitance C_eff: 299.3 nF/cm2
C_eff/C_cb: 26.00
Total C_cb: 23.0 fF
Total C_ct + C_tb: 2.30 pF
Field test C_cb, C_ct, C_tb: 9.228, 179.171, 17.783 eps0 per depth
Field test C_eff direct, reduced: 25.4052, 25.4052 eps0 per depth
Assumed true mobility: 200 cm2/Vs
Simulated transconductance: 1.496 uA/V
Correctly extracted mobility: 200.0 cm2/Vs
Naively extracted mobility: 5200 cm2/Vs
Simulated overestimate: 26.001
Overestimate with density-dependent mobility: 26.00
Factor, top gate grounded, metal-plate channel: 1.00
Factor, top gate tied to back gate: 51.00
Factor, fifty shared equally: 13.50
Hole density, correct: 5.60e12 cm^-2
Hole density, naive: 0.216e12 cm^-2
Top-gate potential magnitude: 1.50 V
Top-oxide field: 0.50 MV/cm (rough strength 4)
Back-oxide field: 0.10 MV/cm (rough strength 10)
Tunnel barrier, mass: 2.0 eV, 0.15 m_e
log10 fraction of gate charge tunnelled in sweep, Fermi level only: -45
Sweep time: 10 s
Final factor with 1e+13 ohm leakage: 17.2
Leakage resistance for 1% factor loss: 4.2e+14 ohm
Factor with 0.1 pF stray: 24.96
Factor with 30 pF probe, metal-plate channel: 2.78
Factor at 90% channel coverage, equal thresholds, no fringing: 7.52
Fringing estimate without top-gate screening: 6% of C_cb; factor 26.06
Hole masses: 0.15, 0.90 m_e; density-of-states mass 0.367 m_e
Fermi level into band: 29.3 meV = 1.13 kT
Quantum capacitance: 18.6 uF/cm2
Factor with quantum capacitance: 25.59
Hole depth, channel permittivity: 2 nm, 8
Factor with hole-layer depth: 24.12
Channel resistance: 11.14 kohm
Both contacts: 1.00 kohm
Transconductance multiplier from contacts: 0.842
Mobility ratio light/heavy axis: 6.0
Long-strip mobility multiplier at 10 deg from light axis: 0.869
verified
```
